# Binding energy of the bulk exciton in GaAs

## Problem

Light absorbed in bulk GaAs lifts an electron into the conduction band and leaves a hole in the valence band. The two attract each other and can form a bound pair, an exciton. Take isotropic parabolic bands with reduced mass $\mu=0.058\,m_0$, where $m_0$ is the free-electron mass, and let the crystal screen the attraction through its static relative permittivity $\varepsilon=12.9$.

(a) How much energy separates the pair in its ground state into a free electron and a free hole at rest?

(b) How large is the exciton, and where does its luminescence line lie relative to the band gap?

(c) Which neglected effects matter most in real GaAs?

Energies are measured from the free pair at rest, which lies at the gap energy $E_g$. A bound state has $E<0$, and the binding energy is $E_b=-E$ for the lowest state. Electron-hole exchange is left out.

## Estimate by scaling

The potential energy at separation $r$ is $-C/r$, with

$$C=\frac{e^2}{4\pi\varepsilon_0\varepsilon}.$$

If the relative motion is confined to a size $R$, the uncertainty relation suggests a momentum of about $\hbar/R$. The energy is then roughly

$$E(R)\approx\frac{\hbar^2}{2\mu R^2}-\frac{C}{R}.$$

The kinetic term wins at small $R$ and the attraction at large $R$, so there is a minimum between them:

$$\frac{dE}{dR}=-\frac{\hbar^2}{\mu R^3}+\frac{C}{R^2}=0
\quad\Rightarrow\quad R=\frac{\hbar^2}{\mu C}.$$

At this size the kinetic term is $\mu C^2/2\hbar^2$ and the potential term is $-\mu C^2/\hbar^2$. Their sum is $-\mu C^2/2\hbar^2$.

For $\mu=m_0$ and $\varepsilon=1$, the quantity $\mu C^2/2\hbar^2$ is the hydrogen energy for an infinitely heavy nucleus, $\mathrm{Ry}=13.6$ eV. Since $C^2\propto1/\varepsilon^2$, the exciton value is smaller by the factor $0.058/12.9^2\approx1/2900$, which gives about 5 meV. The dependence on $\mu$ and $\varepsilon$ is reliable, because $\mu C^2/\hbar^2$ is the one energy that can be formed from $\hbar$, $\mu$ and $C$. The factor $1/2$ rests on the guess $p\approx\hbar/R$ and has yet to be justified.

## Exact solution of the model

**Separating the motion.** Let the electron and hole have masses $m_e,m_h$ and total mass $M=m_e+m_h$. Define

$$\mathbf R=\frac{m_e\mathbf r_e+m_h\mathbf r_h}{M},\qquad \mathbf r=\mathbf r_e-\mathbf r_h .$$

The chain rule gives

$$\nabla_e=\frac{m_e}{M}\nabla_R+\nabla_r,\qquad
\nabla_h=\frac{m_h}{M}\nabla_R-\nabla_r .$$

In the sum $\nabla_e^2/m_e+\nabla_h^2/m_h$, the cross terms are $+2\nabla_R\!\cdot\!\nabla_r/M$ and $-2\nabla_R\!\cdot\!\nabla_r/M$, which cancel. The coefficient of $\nabla_R^2$ is $(m_e+m_h)/M^2=1/M$, and that of $\nabla_r^2$ is

$$\frac1\mu=\frac1{m_e}+\frac1{m_h}.$$

The centre of mass therefore moves freely with energy $\hbar^2K^2/2M$, where $\mathbf K$ is its wavevector. The relative motion obeys

$$H=-\frac{\hbar^2}{2\mu}\nabla^2-\frac Cr .$$

**A bound state.** Try $\psi=e^{-r/a}$. For a function of $r$ alone,

$$\nabla^2\psi=\psi''+\frac2r\psi'=\left(\frac1{a^2}-\frac{2}{ar}\right)\psi,$$

and so

$$H\psi=\left[-\frac{\hbar^2}{2\mu a^2}+\left(\frac{\hbar^2}{\mu a}-C\right)\frac1r\right]\psi .$$

The bracket is constant if $a=\hbar^2/(\mu C)$. Then $E=-\hbar^2/(2\mu a^2)$.

**No state lies lower.** For any normalized $\psi$ with finite kinetic energy, expand a quantity that cannot be negative:

$$\int\left|\nabla\psi+\frac{\hat{\mathbf r}}a\psi\right|^2d^3r
=\int|\nabla\psi|^2d^3r+\frac1a\int\hat{\mathbf r}\cdot\nabla|\psi|^2d^3r+\frac1{a^2}.$$

Integrate the middle term by parts. The surface term vanishes at infinity, and $\nabla\!\cdot\hat{\mathbf r}=2/r$, so the term equals $-(2/a)\int|\psi|^2/r\,d^3r$. Multiply the equation by $\hbar^2/2\mu$ and use $\hbar^2/(\mu a)=C$. The first two terms on the right become $\langle H\rangle$, and

$$\langle H\rangle=-\frac{\hbar^2}{2\mu a^2}+\frac{\hbar^2}{2\mu}\int\left|\nabla\psi+\frac{\hat{\mathbf r}}a\psi\right|^2d^3r .$$

The last term is never negative. It vanishes when $\nabla\psi=-\hat{\mathbf r}\psi/a$, which means $\psi\propto e^{-r/a}$. The state found above is the ground state, and

$$E_b=\frac{\hbar^2}{2\mu a^2}=\frac{\mu C^2}{2\hbar^2}=\mathrm{Ry}\,\frac{\mu/m_0}{\varepsilon^2},\qquad
a=a_H\frac{\varepsilon}{\mu/m_0},$$

where $a_H=0.05292$ nm is the hydrogen Bohr radius.

**Numbers.** The binding energy is

$$E_b=\frac{13.6057\times0.058}{12.9^2}\ \text{eV}=\frac{0.78913}{166.41}\ \text{eV}=0.00474\ \text{eV}\approx4.7\ \text{meV},$$

and the radius is

$$a=0.05292\times\frac{12.9}{0.058}\ \text{nm}=11.8\ \text{nm}.$$

The probability density for the separation $r$ is proportional to $r^2e^{-2r/a}$, which peaks at $r=a$. The radius $a$ is thus the most probable separation of electron and hole; the mean separation is $3a/2=17.7$ nm.

For small changes of the inputs, $\delta E_b/E_b=\delta\mu/\mu-2\,\delta\varepsilon/\varepsilon$. Raising $\mu$ by $0.001\,m_0$ adds 0.08 meV, while raising $\varepsilon$ by 0.1 removes 0.07 meV. Two digits are therefore as many as the inputs support.

**The luminescence line.** When the pair recombines and emits one photon without a phonon, the photon carries away the pair's energy and its small wavevector. The line lies at $E_g-E_b$, apart from the centre-of-mass energy. In this model the free-exciton line is thus 4.7 meV below the gap. Low-temperature spectra of real samples also show lines of excitons bound to impurities, which lie lower still. With a rough low-temperature gap of 1.52 eV, the wavelength is near 820 nm and exceeds the gap wavelength by the fraction $E_b/(E_g-E_b)\approx0.3\%$, or about 2.6 nm.

The centre-of-mass energy is small. A rough refractive index $n=3.6$ gives $K=nE/\hbar c$ for photon energy $E$. A rough electron mass of $0.067\,m_0$ and the given $\mu$ imply $m_h=0.432\,m_0$, hence $M=0.499\,m_0$. Then $\hbar^2K^2/2M$ is 0.06 meV. This is a single-mass value; with the degenerate valence band described below, the level splits at this $K$ into a heavy branch below 0.05 meV and a light branch near 0.15 to 0.2 meV, both still small against $E_b$.

**A second level.** The binding energy can also be read from a level spacing, without knowing the gap. Put $s=r/2a$ and try $\chi=(1-s)e^{-s}$. Its derivatives are $\chi'=(s-2)e^{-s}$ and $\chi''=(3-s)e^{-s}$, so

$$\chi''+\frac2s\chi'=\left(5-s-\frac4s\right)e^{-s}=\left(1-\frac4s\right)\chi .$$

Returning to $r$ divides the left side by $4a^2$:

$$\nabla^2\chi=\left(\frac1{4a^2}-\frac2{ar}\right)\chi .$$

The $1/r$ term again cancels the attraction, leaving $E=-\hbar^2/(8\mu a^2)=-E_b/4$. This is the 2s level, at $-1.19$ meV. It lies $3E_b/4=3.56$ meV above the ground state, so in this model a measured 1s–2s spacing multiplied by $4/3$ gives $E_b$.

## Comparison of the two

The scaling estimate and the exact solution have the same formula, including the factor $1/2$. The reason is visible in the ground state. For $\psi\propto e^{-r/R}$, $|\nabla\psi|^2=|\psi|^2/R^2$, so $\langle p^2\rangle=\hbar^2/R^2$. Also

$$\left\langle\frac1r\right\rangle=\frac{\int_0^\infty r\,e^{-2r/R}dr}{\int_0^\infty r^2e^{-2r/R}dr}=\frac{R^2/4}{R^3/4}=\frac1R .$$

The guessed $E(R)$ is thus the true mean energy of an exponential state of size $R$, and the true ground state belongs to that family.

Another shape shows how much depended on this. For $\psi\propto e^{-r^2/b^2}$, Gaussian integrals give $\langle p^2\rangle=3\hbar^2/b^2$ and $\langle1/r\rangle=2\sqrt{2/\pi}/b$. With $x=b/a$, and using $C/a=2E_b$,

$$\frac{\langle H\rangle}{E_b}=\frac3{x^2}-\frac{4\sqrt{2/\pi}}{x}.$$

At $x=1.7$ this is $1.038-1.877=-0.839$, or $-3.98$ meV. This Gaussian misses 16% of the binding energy. The best width, $x=\tfrac32\sqrt{\pi/2}=1.88$, gives $-8/(3\pi)=-0.849$ and still misses 15%. Scaling fixes the dependence on $\mu$ and $\varepsilon$; the prefactor needs the wavefunction.

## What real GaAs changes

The value 4.7 meV belongs to the model; measured values are roughly 4 meV. The permittivity 12.9 is a room-temperature value; a rough low-temperature value of 12.4 would raise every binding energy that scales as $1/\varepsilon^2$ by 8%. Two of the assumptions hold well. The radius is 21 times the rough lattice constant of 0.565 nm, which supports a continuum description, and $E_b$ is 0.3% of the gap, which supports parabolic dispersion. The assumption that fails most clearly is the single isotropic hole mass.

**Valence band.** The top of the valence band is fourfold degenerate. With spin-3/2 matrices $J_i$, the Luttinger model gives the hole kinetic energy as $\hbar^2/2m_0$ times

$$\left(\gamma_1+\tfrac52\gamma_2\right)k^2-2\gamma_2\sum_iJ_i^2k_i^2-2\gamma_3\sum_{i<j}(J_iJ_j+J_jJ_i)k_ik_j .$$

Rough parameters are $\gamma_1=7.0$, $\gamma_2=2.1$, $\gamma_3=2.9$. They give heavy-hole masses of $0.357\,m_0$ along [100] and $0.833\,m_0$ along [111]. The implied $0.432\,m_0$ lies between these values, but no single mass describes every direction.

Take a spherical trial state. Then $\langle k_ik_j\rangle=\delta_{ij}\langle k^2\rangle/3$, and the $\gamma_3$ term vanishes. Since $\sum_iJ_i^2=15/4$, the second term gives $-\tfrac52\gamma_2\langle k^2\rangle$ and cancels its partner. What remains is $\gamma_1\langle k^2\rangle$, as for a simple exciton with

$$\frac{m_0}{\mu_s}=\frac1{0.067}+7.0=21.9,\qquad \mu_s=0.0456\,m_0 .$$

The best such trial state is bound by 3.73 meV. A trial energy cannot lie below the ground state, so the four-band model with these parameters and $\varepsilon=12.9$ binds by at least 3.73 meV. This is a bound, not the four-band value. It allows that value to fall below the simple result by at most about 21%. The terms that vanished in the spherical average couple the $s$ envelope to $d$ envelopes; diagonalizing the four-band equation with both gives 3.9 meV, about 17% below the simple result.

**Lattice polarization.** At short distance the ions do not screen fully. The Haken potential describes this by adding to $-C/r$ the term

$$-\frac{e^2}{4\pi\varepsilon_0r}\left(\frac1{\varepsilon_\infty}-\frac1\varepsilon\right)\frac{e^{-r/l_e}+e^{-r/l_h}}2,\qquad l_i=\sqrt{\frac{\hbar}{2m_i\omega}} .$$

A rough high-frequency permittivity $\varepsilon_\infty=10.9$ and phonon energy $\hbar\omega=36$ meV give $l_e=4.0$ nm and $l_h=1.6$ nm, about one third and one eighth of $a$. Diagonalizing the radial equation on a finite-difference grid, with the masses held fixed, shows that this term raises the binding by 0.19 meV, or 4%. The size depends on the model potential: the Pollmann–Büttner form with the same inputs gives about 0.04 meV, so the correction is a few percent at most.

**Temperature, field and density.** The thermal energy $kT$ is 0.86 meV at 10 K and 26 meV at 300 K. It equals $E_b$ at 55 K, which is a scale and not a sharp threshold.

A field $F$ along $z$ changes the potential to $-C/z-eFz$ on the downhill side. Its maximum is at $z=\sqrt{C/eF}$, with height $-2\sqrt{CeF}$. Setting this equal to $-E_b$, with $C=2E_ba$, gives

$$F=\frac{E_b}{8ea}=\frac{4.74\ \text{mV}}{8\times11.8\ \text{nm}}\approx0.5\ \text{kV/cm}.$$

This is a scale and not a sharp ionization threshold. The estimate neglects the field's shift of the level and the energy taken up by motion across the field, which hinders escape over the saddle, while tunnelling already acts at weaker fields. A junction that drops 1 V over 1 µm has a mean field of 10 kV/cm, so the zero-field result should not be used there.

Finally, one pair per sphere of radius $a$ corresponds to a density of $1.5\times10^{17}$ cm$^{-3}$. This is a geometric overlap density, not the limit of the model. The rough Mott criterion $n^{1/3}a\approx0.25$ gives $10^{16}$ cm$^{-3}$, and free carriers at low temperature weaken the binding by screening at lower densities still. The picture of an isolated exciton requires densities well below $10^{16}$ cm$^{-3}$.

Numbers in the example were calculated in double precision.
